Unequal stresses in an equibiaxially strained cubic (011) film

Before a misfit strain can be turned into a film stress, one has to decide how many moduli to enter. For a (001) or (111) film of a cubic crystal one biaxial modulus is enough. For a (011) film a single number generally gives the wrong stress in at least one direction, even though the strain is the same in every direction of the plane. The film needs one modulus for [100] and another for [01-1]. They are derived here twice, first from the balance of forces and then from the elastic energy.

**The film and its strain**

The film is a uniform single crystal, and its orthonormal axes, written in the cube axes x, y, z, are

t1 = (1, 0, 0), t2 = (0, 1, −1)/√2, n = (0, 1, 1)/√2.

Here t1 and t2 lie in the film along [100] and [01-1], and n is the surface normal. The top surface is free of traction. The film is thick enough for surface stress to be neglected, and the region considered is far from its edges.

A coherent film on a thick cubic substrate of the same orientation has its in-plane lattice stretched by one common factor, so its in-plane strain is equibiaxial. Let e1 and e2 be the strains along t1 and t2; the case of interest is e1 = e2 = ε. There is no in-plane shear. The substrate does not fix the normal strain e3, nor the two shears g1 (between t1 and n) and g2 (between t2 and n). Shears are tensor components, half the engineering shear angles. The strain tensor is

e = e1 t1t1 + e2 t2t2 + e3 nn + g1(t1n + nt1) + g2(t2n + nt2).

In the cube axes, t2t2 has yy = zz = 1/2 and yz = −1/2, while nn has yy = zz = yz = 1/2. The g1 term contributes g1/√2 to xy and to xz. The g2 term contributes +g2 to yy, −g2 to zz and nothing to yz. Therefore

e_xx = e1
e_yy = (e2 + e3)/2 + g2
e_zz = (e2 + e3)/2 − g2
e_yz = (e3 − e2)/2
e_xy = e_xz = g1/√2. (1)

A strain that is purely normal in the film axes thus contains a shear e_yz in the cube axes whenever e2 and e3 differ. This is how C44 enters the problem.

For small strains the cubic form of Hooke's law is

σ_xx = C11 e_xx + C12(e_yy + e_zz), and cyclic,
σ_yz = 2C44 e_yz, and cyclic. (2)

Tension is positive. No unit-dependent factor appears in the algebra, so stresses come out in the units of the elastic constants; the worked example uses eV/Å³. The crystal is taken to be stable, which requires

C44 > 0, C11 − C12 > 0, C11 + 2C12 > 0. (3)

The last two are the eigenvalues of the matrix that links the three normal strains to the three normal stresses: C11 + 2C12 for equal strains, and C11 − C12, twice, for strains that sum to zero.

**First derivation: balance of forces**

Set e1 = e2 = ε. The traction on the free surface is σ·n, and each of its components must vanish. The component along t1 is

t1·σ·n = (σ_xy + σ_xz)/√2 = 2C44 g1,

because σ_xy and σ_xz both equal 2C44 g1/√2. The component along t2 is

t2·σ·n = (σ_yy − σ_zz)/2 = (C11 − C12)(e_yy − e_zz)/2 = (C11 − C12)g2.

Neither contains ε or e3, so nothing drives these shears. By (3) their coefficients are positive, hence g1 = g2 = 0. What remains is

σ_yy = σ_zz = C12 ε + (C11 + C12)(ε + e3)/2,
σ_yz = C44(e3 − ε).

The normal component of the traction is n·σ·n = (σ_yy + σ_zz)/2 + σ_yz = σ_yy + σ_yz. Setting it to zero and multiplying by 2 gives

2C12 ε + (C11 + C12)(ε + e3) + 2C44(e3 − ε) = 0.

Collect the terms in e3 on the left and define

D = C11 + C12 + 2C44.

Then

e3 = −ε(C11 + 3C12 − 2C44)/D. (4)

Division by D is allowed because D = (2/3)(C11 + 2C12) + (1/3)(C11 − C12) + 2C44, a sum of positive terms.

Two combinations of strains are needed next:

ε − e3 = ε[D + C11 + 3C12 − 2C44]/D = 2ε(C11 + 2C12)/D,
ε + e3 = ε[D − C11 − 3C12 + 2C44]/D = ε(4C44 − 2C12)/D.

The stress along [01-1] is σ2 = t2·σ·t2 = σ_yy − σ_yz. The free surface requires σ_yy = −σ_yz, so

σ2 = −2σ_yz = 2C44(ε − e3) = M2 ε,

M2 = 4C44(C11 + 2C12)/(C11 + C12 + 2C44). (5)

The stress along [100] is

σ1 = σ_xx = C11 ε + C12(ε + e3) = ε[C11 D + 4C12C44 − 2C12²]/D.

Written out, the bracket is

C11² + C11C12 − 2C12² + 2C44(C11 + 2C12).

The first three terms factorize as (C11 + 2C12)(C11 − C12), so C11 + 2C12 is a common factor and σ1 = M1 ε with

M1 = (C11 + 2C12)(C11 − C12 + 2C44)/(C11 + C12 + 2C44). (6)

The in-plane shear stress t1·σ·t2 = (σ_xy − σ_xz)/√2 vanishes, so [100] and [01-1] are the principal directions.

**When the stresses differ**

Subtracting (5) from (6) gives

M1 − M2 = (C11 + 2C12)(C11 − C12 − 2C44)/D. (7)

The first factor and D are positive. The stresses are therefore equal if and only if 2C44 = C11 − C12, that is, if the anisotropy ratio

A = 2C44/(C11 − C12)

equals 1. This is the precise meaning of "generally". Dividing (5) by (6), and then numerator and denominator by C11 − C12, gives

M2/M1 = 4C44/(C11 − C12 + 2C44) = 2A/(1 + A). (8)

For A > 1 the stress is larger in magnitude along [01-1], and for A < 1 along [100]. The ratio rises from 0 as A → 0 towards 2 as A → ∞, so in a stable crystal M2 stays below twice M1.

The limit of small C44 shows the mechanism. With the surface free, σ2 equals −2σ_yz, so it can exist only if the crystal resists the cube-axis shear. As C44 → 0, M2 goes to zero, while M1 tends to (C11 + 2C12)(C11 − C12)/(C11 + C12), which is still positive.

**Second derivation: energy**

Now keep e1 and e2 independent. The elastic energy per volume is

U = (C11/2)(e_xx² + e_yy² + e_zz²) + C12(e_xx e_yy + e_yy e_zz + e_zz e_xx) + 2C44(e_yz² + e_xz² + e_xy²).

Its differential is the work done by the stresses (2). For example, ∂U/∂e_xx = σ_xx, and the yz term changes by 4C44 e_yz de_yz = 2σ_yz de_yz, which counts the yz and zy components together.

Insert (1). The sum e_yy² + e_zz² becomes (e2 + e3)²/2 + 2g2², and the product e_yy e_zz becomes (e2 + e3)²/4 − g2². Hence

U = C11 e1²/2 + C12 e1(e2 + e3) + (C11 + C12)(e2 + e3)²/4 + C44(e3 − e2)²/2 + (C11 − C12)g2² + 2C44 g1².

A free surface lets e3, g1 and g2 take the values that minimize U. The shears enter as separate positive squares, so they vanish. The rest is a quadratic in e3,

U = (D/4)e3² + L e3 + U0,

with

L = C12 e1 + S e2/2, S = C11 + C12 − 2C44,
U0 = C11 e1²/2 + C12 e1e2 + (D/4)e2².

The coefficient of e3² is (C11 + C12)/4 + C44/2 = D/4, and e2² has the same coefficient in U0. The minimum lies at e3 = −2L/D, which reduces to (4) for equal strains. Its value is

W(e1, e2) = U0 − L²/D = Q11 e1²/2 + Q12 e1e2 + Q22 e2²/2.

Since L² = C12² e1² + C12 S e1e2 + S² e2²/4, the coefficients are

Q11 = C11 − 2C12²/D,
Q12 = C12 − C12 S/D = C12(D − S)/D = 4C12C44/D,
Q22 = D/2 − S²/(2D) = (D − S)(D + S)/(2D) = 4C44(C11 + C12)/D,

where D − S = 4C44 and D + S = 2(C11 + C12) were used.

When e1 changes, the relaxed e3 changes too, but this adds nothing to dW at first order because ∂U/∂e3 = 0 at the minimum. So ∂W/∂e1 is the stress σ1, and likewise ∂W/∂e2 = σ2:

σ1 = Q11 e1 + Q12 e2,
σ2 = Q12 e1 + Q22 e2. (9)

For e1 = e2 = ε the moduli are sums along the rows. The second row gives

M2 = Q12 + Q22 = 4C44(C12 + C11 + C12)/D = 4C44(C11 + 2C12)/D,

which is (5). The first gives

M1 = Q11 + Q12 = [C11 D − 2C12² + 4C12C44]/D,

the same bracket as before, and hence (6).

Equation (9) also answers the reverse question. If both stresses equal σ, solving (9) gives

e1 − e2 = σ(Q22 − Q11)/(Q11Q22 − Q12²) = σ(M2 − M1)/(Q11Q22 − Q12²).

The denominator is positive because W is positive for every nonzero in-plane strain. Equal stresses therefore require unequal strains unless A = 1, and under tension the direction with the smaller modulus has the larger strain; in a strongly anisotropic crystal the other direction can even contract.

**What each derivation assumes**

Both derivations assume small uniform strain, the three-constant law (2) and a free surface. They use the last condition differently. In the first it is three equations for the traction. In the second it is the freedom to minimize over three strains.

The force derivation needs no energy function. It needs C44, C11 − C12 and D to be nonzero, so that the equations have one solution, but it does not reveal whether that solution is stable. The energy derivation needs an energy to exist and the relaxation to end in a minimum, so the signs of these quantities matter as well. The law (2) does derive from an energy, which is why the two routes must agree.

The energy route needs care when the moduli are extracted from computed total energies. Along the equibiaxial path,

W(ε, ε) = (M1 + M2)ε²/2, (10)

so a scan of energy against ε determines the sum of the moduli and not the two separately. To separate them, one can start from equal strains ε ≠ 0 and vary e1 or e2 alone, with the normal strain relaxed each time. By (9), the slope of W at the starting point is M1 ε for a change of e1 and M2 ε for a change of e2. Varying e1 alone from the unstrained state would give only Q11, which together with the sum does not fix M1. If the unit cell has internal atomic positions that strain can shift, these must be relaxed too, and the elastic constants in (5) and (6) must include that relaxation.

Beyond the linear range, minimizing the energy remains a valid way to find the relaxed state, but (5) and (6) no longer hold, and the stress must be defined with respect to either the deformed or the original area. The results also do not apply near island edges. If dislocations have relaxed the two in-plane directions by different amounts, (5) and (6) no longer give the stresses, because they assume equal strains. Equation (9) still gives the average stresses far from the dislocations, with e1 and e2 the average elastic strains that remain. An in-plane shear between [100] and [01-1] would not change σ1 or σ2, but it would add a shear stress, and these two would then no longer be the principal stresses.

**Why (001) and (111) need one modulus**

Split the in-plane stress into its mean and a remainder of zero trace. Rotating the film by an angle θ about its normal turns the remainder through 2θ. The axes that count are those of the elastic law (2), which has the full symmetry of a cube even where the atomic structure, as in zincblende, has less. Law (2) leaves out piezoelectric coupling. In zincblende that coupling slightly stiffens a (111) film whose polarization is not screened (by about 0.2% for GaAs) without spoiling its in-plane isotropy, and it leaves the (011) moduli unchanged because there the polarization lies in the plane. A fourfold axis turns the remainder through 180°, which reverses its sign, and a threefold axis turns it through 240°. A remainder that must be unchanged is then zero. The twofold axis of a (011) film turns it through 360°, which imposes no condition.

For (001), σ_zz = 0 gives e_zz = −2C12 ε/C11, and

M(001) = C11 + C12 − 2C12²/C11 = (C11 + 2C12)(C11 − C12)/C11. (11)

For (111), the threefold axis excludes shears towards the normal. Each cube-axis normal stress is (C11 + 2C12)(2ε + e3)/3, and each shear stress is 2C44(e3 − ε)/3. The free surface requires the normal stress plus twice the shear stress to vanish, so

ε − e3 = 3ε(C11 + 2C12)/(C11 + 2C12 + 4C44).

The in-plane stress is the normal stress minus the shear stress, which is −3 times the shear stress, or 2C44(ε − e3). Thus

M(111) = 6C44(C11 + 2C12)/(C11 + 2C12 + 4C44). (12)

**A worked film**

Take the round model values C11 = 1.0, C12 = 0.4 and C44 = 0.5 eV/Å³, with ε = 0.01. Then A = 1.0/0.6 = 1.67, D = 2.4 eV/Å³ and C11 + 2C12 = 1.8 eV/Å³. The moduli are

M1 = 1.8 × 1.6/2.4 = 1.20 eV/Å³ (192 GPa),
M2 = 4 × 0.5 × 1.8/2.4 = 1.50 eV/Å³ (240 GPa).

The film contracts along its normal by e3 = −0.01 × 1.2/2.4 = −0.005. The stresses are 0.012 eV/Å³ along [100] and 0.015 eV/Å³ along [01-1], a ratio of 1.25, as (8) requires. Minimizing the energy numerically and differentiating it with respect to each in-plane strain gives the same two moduli, 1.200000 and 1.500000 eV/Å³.

At an angle φ from [100], towards [01-1], the normal and shear stresses are

σ(φ) = ε(M1 cos²φ + M2 sin²φ),
τ(φ) = ε(M2 − M1) sinφ cosφ.

At 45° these are 0.0135 and 0.0015 eV/Å³. Equal strain in all directions therefore does not mean zero shear stress on every in-plane pair of axes. By (10) the energy density is 2.7 × 10⁻⁴/2 = 1.35 × 10⁻⁴ eV/Å³, and a film 100 Å thick stores 0.0135 eV/Å². These figures belong to the linear, coherent model. The constants are close to those of silicon, and a real film of that kind lies at the edge of the model's range: at 1% strain third-order elasticity shifts the stresses by about 1 to 3%, the equilibrium critical thickness for misfit dislocations is roughly 60 to 90 Å, and a surface stress of 1 to 2 N/m would amount to 5 to 10% of the stress times the thickness.

Changing C44 alone moves the crystal through the isotropic point. At C44 = 0.3 eV/Å³, where A = 1, both moduli are 1.08 eV/Å³. At 0.2 eV/Å³, where A = 0.67, the order is reversed, with M1 = 1.00 and M2 = 0.80 eV/Å³.

**Why E/(1 − ν) fails here**

Let E1 be the Young modulus for a pull along [100], and ν1 the resulting contraction ratio along [01-1]. Let E2 and ν2 be the same with the two directions exchanged. Because the elastic response is symmetric, ν1/E1 = ν2/E2, and the in-plane strains obey

E1 e1 = σ1 − ν1σ2,
E2 e2 = σ2 − ν2σ1.

Setting σ1 = σ2 in the first line gives σ1 = E1 e1/(1 − ν1). In the misfitting film it is the strains that are equal. Setting e1 = e2 = ε and eliminating σ2 gives instead

σ1 = ε(E1 + ν1E2)/(1 − ν1ν2),

and σ2 follows by exchanging the labels.

For the worked film E1 = 0.771 and E2 = 1.038 eV/Å³, with ν1 = 0.286 and ν2 = 0.385. The correct expression returns M1 = 1.20 eV/Å³. The expression E/(1 − ν) gives 1.08 eV/Å³ along [100], 10% below the correct M1, and 1.69 eV/Å³ along [01-1], 12.5% above the correct M2. For this film it exaggerates the difference between the directions.

The value 1.08 eV/Å³ is also M(001). A pull along [100] contracts the crystal equally in all perpendicular directions, so E1 and ν1 are the same constants that govern a (001) film, where the two stresses really are equal. The (111) modulus of this crystal is 1.42 eV/Å³. Neither value can replace the pair 1.20 and 1.50 eV/Å³ that the (011) film requires.

Calculated quantities

```
C11 = 1.000, C12 = 0.400, C44 = 0.500 eV/angstrom^3
anisotropy ratio A = 1.6667 (no unit)
D = C11+C12+2*C44 = 2.4000 eV/angstrom^3
C11+2*C12 = 1.8000 eV/angstrom^3
C11-C12+2*C44 = 1.6000 eV/angstrom^3
in-plane strain = 0.0100 (no unit)
normal strain e3 = -0.005000 (no unit)
modulus M1 along [100] = 1.2000 eV/angstrom^3 = 192.26 GPa
modulus M2 along [01-1] = 1.5000 eV/angstrom^3 = 240.33 GPa
M2/M1 = 1.2500 (no unit)
M1 from minimized energy = 1.200000 eV/angstrom^3
M2 from minimized energy = 1.500000 eV/angstrom^3
stress along [100] = 0.012000 eV/angstrom^3
stress along [01-1] = 0.015000 eV/angstrom^3
normal stress at 45 deg = 0.013500 eV/angstrom^3
shear stress at 45 deg = 0.001500 eV/angstrom^3
elastic energy density = 1.3500e-04 eV/angstrom^3
film thickness = 100.0 angstrom
elastic energy per area = 0.01350 eV/angstrom^2
(001) film, biaxial modulus = 1.0800 eV/angstrom^3
(111) film, biaxial modulus = 1.4211 eV/angstrom^3
[100]: Young modulus = 0.7714 eV/angstrom^3, Poisson ratio = 0.2857
[01-1]: Young modulus = 1.0385 eV/angstrom^3, Poisson ratio = 0.3846
erroneous E/(1-nu) along [100] = 1.0800 eV/angstrom^3
erroneous E/(1-nu) along [01-1] = 1.6875 eV/angstrom^3
Same C11 and C12, other C44 (C44, M1, M2 in eV/angstrom^3):
C44 = 0.20, A = 0.6667, M1 = 1.0000, M2 = 0.8000
C44 = 0.30, A = 1.0000, M1 = 1.0800, M2 = 1.0800
C44 = 0.50, A = 1.6667, M1 = 1.2000, M2 = 1.5000
```
